# Six-band wurtzite Hamiltonian and its quasi-cubic relations, derived twice, part 2

Near the top of the valence bands of wurtzite (point group $C_{6v}$), orbitals $X,Y,Z$ with two spin directions are described through order $k^2$. The quasi-cubic model takes the quadratic constants from a zincblende parent and removes the terms that hexagonal symmetry forbids. Rotation to $[111]$ gave a first chain and a further relation:

$$A_1-A_2=-A_3=2A_4,\qquad A_3+4A_5=\sqrt2\,A_6,\qquad A_7=0 .$$

This part rederives them by tensor rank.

**Conventions.** Energies are electron energies, $z$ is the $c$ axis, $\kappa=\hbar^2/2m_0$ with $m_0$ the free-electron mass, $k_\pm=k_x\pm ik_y$, $k_\perp^2=k_x^2+k_y^2$, and $u_\pm=\mp(X\pm iY)/\sqrt2$. $A_1$ to $A_6$ are numbers; $A_7$ is an energy times a length. For $a,b$ in $x,y$,

$$\begin{aligned}
H_{zz}/\kappa&=A_1k_z^2+A_2k_\perp^2,\qquad H_{za}/\kappa=\sqrt2A_6k_zk_a,\\
H_{ab}/\kappa&=\delta_{ab}\big[(A_1+A_3)k_z^2+(A_2+A_4)k_\perp^2\big]+2A_5\big(k_ak_b-\tfrac12\delta_{ab}k_\perp^2\big).
\end{aligned}\tag{1}$$

$$\langle u_-|H|u_+\rangle=-\kappa A_5k_+^2,\qquad \langle Z|H|u_+\rangle=-(\kappa A_6k_z+iA_7)k_+,$$

$$\langle u_-|H|Z\rangle=(\kappa A_6k_z-iA_7)k_+ .$$

The six-band matrix adds, with orbital angular momentum $\mathbf L$ and Pauli matrices $\boldsymbol\sigma$,

$$H_0=\Delta_1L_z^2+\Delta_2L_z\sigma_z+\Delta_3(L_x\sigma_x+L_y\sigma_y).$$

**Cubic parent.** On the cube axes $\mathbf e_i$, which have components $e_{ia}$ along $x,y,z$,

$$H_{ij}/\kappa=Mk^2\delta_{ij}+Nk_ik_j+C\delta_{ij}k_i^2 ,\tag{2}$$

with $M=-(\gamma_1-2\gamma_2)$, $N=-6\gamma_3$, $C=6(\gamma_3-\gamma_2)$ and Luttinger parameters $\gamma_1,\gamma_2,\gamma_3$.

**Symmetry.** $u_+,Z,u_-$ and $k_+,k_z,k_-$ carry axial charges $1,0,-1$; a bra carries minus its ket's charge. Wurtzite allows only total charge zero here, and has the mirror $y\to-y$. Along $[111]$ the parent also has trigonal terms of charge $\pm3$, with $\kappa$-unit coefficients $g=\gamma_3-\gamma_2$ for $k_-^2$ in $\langle Z|H|u_+\rangle$ and $2\sqrt2g$ for $k_zk_-$ in $\langle u_-|H|u_+\rangle$. The twin average, over the crystal and its copy turned $180^\circ$ about $z$, removes them.

**Example.** $\gamma_1=2.5$, $\gamma_2=0.7$, $\gamma_3=1.0$; $\Delta_1=20$ meV, $\Delta_2=\Delta_3=5$ meV; $A_1=-6.5$, $A_2=-0.5$, $A_3=6.0$, $A_4=-3.0$, $A_5=-2.7$, $A_6=-3.394$.

### Six constants as six tensor couplings

Separate the traces from the products of wave-vector components and from the orbital operators:

$$Q_{ab}=k_ak_b-\tfrac13\delta_{ab}k^2,\qquad P_{ab}=\tfrac12\big(|a\rangle\langle b|+|b\rangle\langle a|\big)-\tfrac13\delta_{ab}.$$

In this half, indices on $P$ and $Q$ run over $x,y,z$ unless they are called in-plane. Every quadratic term pairs $k^2$ or $Q$ with the unit operator or $P$. The pairings of $P$ with $Q$ that have zero axial charge and respect the mirror are

$$\begin{aligned}
S_0&=\tfrac32P_{zz}Q_{zz},\\
S_1&=2(P_{xz}Q_{xz}+P_{yz}Q_{yz}),\\
S_2&=\tfrac12(P_{xx}-P_{yy})(Q_{xx}-Q_{yy})+2P_{xy}Q_{xy}.
\end{aligned}$$

The factors are chosen so that $S_0+S_1+S_2=\sum_{ab}P_{ab}Q_{ab}$. This holds because $P_{xx}+P_{yy}=-P_{zz}$, and likewise for $Q$, so the in-plane part of the full sum is $\frac12P_{zz}Q_{zz}+S_2$.

The general wurtzite form is then

$$H/\kappa=\alpha k^2+\beta Q_{zz}+\eta k^2P_{zz}+p_0S_0+p_1S_1+p_2S_2,$$

again with six constants. To connect them with the $A$'s, use $Q_{zz}=\frac23k_z^2-\frac13k_\perp^2$, and note that $P_{zz}$ equals $\frac23$ on $Z$ and $-\frac13$ on $X,Y$. The element $H_{zz}$ and the mean of $H_{xx}$ and $H_{yy}$ are

$$H_{zz}/\kappa=(\alpha+\tfrac23\eta)k^2+(\beta+p_0)Q_{zz},$$

$$\tfrac12(H_{xx}+H_{yy})/\kappa=(\alpha-\tfrac13\eta)k^2+(\beta-\tfrac12p_0)Q_{zz}.$$

The coefficient of $Q_{zz}$ is the coefficient of $k_z^2$ minus that of $k_\perp^2$. The coefficient of $k^2$ is one third of the first plus two thirds of the second. Hence

$$\begin{aligned}
\beta+p_0&=A_1-A_2, & \beta-\tfrac12p_0&=A_1-A_2+A_3-A_4,\\
\alpha+\tfrac23\eta&=\tfrac13(A_1+2A_2), & \alpha-\tfrac13\eta&=\tfrac13(A_1+A_3+2A_2+2A_4).
\end{aligned}$$

Subtraction gives $p_0=-\frac23(A_3-A_4)$ and $\eta=-\frac13(A_3+2A_4)$, and the first equation then gives $\beta=A_1-A_2+\frac23(A_3-A_4)$. The off-diagonal elements $H_{zx}/\kappa=p_1k_zk_x$ and $H_{xy}/\kappa=p_2k_xk_y$ give $p_1=\sqrt2A_6$ and $p_2=2A_5$.

### What cubic symmetry leaves

The cubic parent has three constants, so three independent cubic invariants span it. A convenient set is

$$k^2,\qquad \sum_{ab}P_{ab}Q_{ab},\qquad \sum_{abcd}V_{abcd}P_{ab}Q_{cd}.$$

Here $V$ is the traceless part of the symmetric tensor $T_{abcd}=\sum_ie_{ia}e_{ib}e_{ic}e_{id}$ built from the cube directions:

$$V_{abcd}=T_{abcd}-\tfrac15(\delta_{ab}\delta_{cd}+\delta_{ac}\delta_{bd}+\delta_{ad}\delta_{bc}).$$

It is traceless because $\sum_aT_{aacd}=\delta_{cd}$, while the bracket traces to $5\delta_{cd}$.

The terms $\beta Q_{zz}$ and $\eta k^2P_{zz}$ are components of second-rank tensors along one axis. The cubic set contains neither, and averaging the set about $z$ produces neither, since both cubic couplings pair $P$ with $Q$. So $\beta=\eta=0$:

$$\eta=0\Rightarrow A_3=-2A_4,\qquad \beta=0\Rightarrow A_1-A_2=-\tfrac23\cdot\tfrac32A_3=-A_3 .$$

This is the first chain of relations, and it also gives $p_0=-A_3$.

The remaining relation comes from the axially symmetric part of $V$. Removing all terms of nonzero axial charge leaves a symmetric traceless tensor unchanged by rotation about $z$. It is fixed by one number, $v=V_{zzzz}$. For in-plane indices, vanishing traces require

$$V_{zzab}=-\tfrac v2\delta_{ab},\qquad V_{abcd}=\tfrac v8(\delta_{ab}\delta_{cd}+\delta_{ac}\delta_{bd}+\delta_{ad}\delta_{bc}).$$

Components with an odd number of in-plane indices vanish, since a $180^\circ$ turn reverses them. The contraction with $P$ and $Q$ has four pieces:

- The component $V_{zzzz}$ gives $vP_{zz}Q_{zz}$.
- The components $V_{zzab}$ that pair a diagonal $z$ element with in-plane elements give $-\frac v2(-2P_{zz}Q_{zz})=vP_{zz}Q_{zz}$.
- The same components in mixed positions give $4(-\frac v2)(P_{xz}Q_{xz}+P_{yz}Q_{yz})=-vS_1$.
- The in-plane components give $\frac v8\big[P_{zz}Q_{zz}+2(\frac12P_{zz}Q_{zz}+S_2)\big]=\frac v4P_{zz}Q_{zz}+\frac v4S_2$.

The coefficient of $P_{zz}Q_{zz}$ is $\frac94v$, which is $\frac32v$ times $S_0$. If $\sigma$ and $\nu$ multiply the second and third cubic invariants,

$$p_0=\sigma+\tfrac32\nu v,\qquad p_1=\sigma-\nu v,\qquad p_2=\sigma+\tfrac14\nu v .$$

Both unknowns drop out of one combination:

$$p_0+p_1-2p_2=\nu v\big(\tfrac32-1-\tfrac12\big)=0 .$$

Inserting $p_0=-A_3$, $p_1=\sqrt2A_6$, $p_2=2A_5$ gives $A_3+4A_5=\sqrt2A_6$.

The direction of $z$ in the cube has not been used. The three relations hold for any axis, provided that all terms of nonzero axial charge are removed. The choice $[111]$ makes the removal simple: the threefold axis leaves charges $0$ and $\pm3$, and the twin average removes the latter. It also fixes the values of the constants.

### Values for [111]

Expand the cubic parent in the three invariants. The term $Nk_ik_j$ gives $N(\sum PQ+\frac13k^2)$. The term with $C$ is $C$ times the contraction of $T=V+\frac15(\dots)$, and the bracket contributes $\frac C5\big[k^2+2(\sum PQ+\frac13k^2)\big]$. Therefore

$$\nu=C,\qquad \sigma=N+\tfrac25C=-\tfrac65(2\gamma_2+3\gamma_3),\qquad \alpha=M+\tfrac N3+\tfrac C3=-\gamma_1 .$$

Along $[111]$ each cube direction has $e_{iz}^2=\frac13$. Thus $v=\frac13-\frac35=-\frac4{15}$ and $\nu v=-\frac85(\gamma_3-\gamma_2)$. It follows that

$$\begin{aligned}
p_0&=-\tfrac65(2\gamma_2+3\gamma_3)-\tfrac{12}5(\gamma_3-\gamma_2)=-6\gamma_3,\\
p_1&=-\tfrac65(2\gamma_2+3\gamma_3)+\tfrac85(\gamma_3-\gamma_2)=-4\gamma_2-2\gamma_3,\\
p_2&=-\tfrac65(2\gamma_2+3\gamma_3)-\tfrac25(\gamma_3-\gamma_2)=-2\gamma_2-4\gamma_3 .
\end{aligned}$$

With $\beta=\eta=0$, $A_1=\alpha+\frac23p_0=-(\gamma_1+4\gamma_3)$ and $A_2=\alpha-\frac13p_0=-(\gamma_1-2\gamma_3)$. The others are $A_3=6\gamma_3$, $A_4=-3\gamma_3$, $A_5=\frac12p_2=-(\gamma_2+2\gamma_3)$ and $A_6=p_1/\sqrt2=-\sqrt2(2\gamma_2+\gamma_3)$. These are the constants found by rotation.

### Band edges, masses and the role of $A_7$

In the cubic parent the spin-orbit term is proportional to $\mathbf L\cdot\boldsymbol\sigma$, so $\Delta_2=\Delta_3$. Its eigenvalues are $1$ for $J=3/2$ and $-2$ for $J=1/2$, which makes the splitting $\Delta_{so}=3\Delta_3$. For $\Delta_{so}=15$ meV both constants are 5 meV.

At $\mathbf k=0$ the heavy holes $u_+\!\uparrow$ and $u_-\!\downarrow$ lie at $\Delta_1+\Delta_2=25$ meV. The pair $u_-\!\uparrow,Z\!\downarrow$, and equally its time-reversed partner $u_+\!\downarrow,Z\!\uparrow$, has

$$\begin{pmatrix}\Delta_1-\Delta_2&\sqrt2\Delta_3\\ \sqrt2\Delta_3&0\end{pmatrix},\qquad
E=\frac{\Delta_1-\Delta_2}2\pm\sqrt{\Big(\frac{\Delta_1-\Delta_2}2\Big)^2+2\Delta_3^2}.$$

With $\Delta_1=20$ meV this is $7.5\pm\sqrt{56.25+50}$ meV, or 17.8 and $-2.8$ meV. Let $a$ and $b$ be the amplitudes on $u_\pm$ and $Z$. The second row gives $\sqrt2\Delta_3a=Eb$, so $a^2=E^2/(E^2+2\Delta_3^2)$, which is 0.864 for the upper mixed band and 0.136 for the lower.

For $A_7=0$ the curvatures follow from first-order perturbation theory. Along $z$, no off-diagonal orbital element is present. In the plane, the one containing $A_5$ joins the heavy and mixed bands and affects energies at order $k^4$. So

$$\frac{m_0}{m_z}=-(A_1+a^2A_3),\qquad \frac{m_0}{m_\perp}=-(A_2+a^2A_4),$$

with $a^2=1$ for the heavy hole. That band has $m_z=m_0/0.5=2.0\,m_0$ and $m_\perp=m_0/3.5=0.29\,m_0$. For the upper mixed band $m_0/m_z=6.5-0.864\times6=1.32$ and $m_0/m_\perp=0.5+0.864\times3=3.09$, so the masses are $0.76\,m_0$ and $0.32\,m_0$.

Along $z$ the heavy-hole band is exactly parabolic, and the mass of the upper mixed band holds while $\kappa|A_3|k_z^2$ is small compared with the 20.6 meV between the two mixed edges. The in-plane masses hold while $\kappa|A_5|k_\perp^2$ is small compared with the 7.2 meV between the two upper edges. With $\kappa=3810$ meV Å$^2$ and $k_\perp=0.05$ Å$^{-1}$ the coupling is already $3810\times2.7\times0.0025=26$ meV, and the full matrix is needed.

Wurtzite itself allows $A_7\neq0$. Between the partners $a\,u_-\!\uparrow+b\,Z\!\downarrow$ and $a\,u_+\!\downarrow+b\,Z\!\uparrow$ the linear element is

$$ab\big(\langle u_-|H|Z\rangle+\langle Z|H|u_+\rangle\big)=-2iabA_7k_+ ,$$

which splits the mixed band by $4|abA_7|k_\perp$. For $A_7=100$ meV Å the slope is $4\sqrt{0.864\times0.136}\times100\approx137$ meV Å, the same for both mixed bands because $|ab|$ is the same. The two heavy-hole states have opposite spins and pure $u_\pm$ orbitals, so the orbital operator does not connect them and they have no linear splitting. The program checks that diagonalization of the six-band matrix reproduces the masses and the linear slope to within one part in a thousand.

### What each derivation assumes

Both derivations assume three isolated orbitals, truncation at order $k^2$, and spin-orbit coupling independent of $\mathbf k$. Both also assume that the quadratic coefficients surviving in wurtzite are those of the cubic parent.

The rotation needs explicit axes and a rule for disposing of the threefold terms, here the twin average. In return it gives those terms and allows their size to be judged. They vanish for $\gamma_2=\gamma_3$, when the quadratic part is isotropic and the cubic parent needs no averaging.

The tensor derivation needs the number of cubic invariants and the removal of nonzero axial charge. It does not give the discarded terms, but it shows what the relations test. Since they hold for every averaged axis, agreement of a set of constants with them does not identify $[111]$. That information is in the dependence of the $A$'s on the $\gamma$'s.

It also identifies what a violation means. Two relations express $\beta=\eta=0$. The third excludes one more second-rank coupling, the $zz$ component of the product of $P$ and $Q$ with its trace removed:

$$\sum_cP_{zc}Q_{cz}-\tfrac13\sum_{ab}P_{ab}Q_{ab}=\tfrac23S_0+\tfrac12S_1-\tfrac13(S_0+S_1+S_2)=\tfrac16(2S_0+S_1-2S_2).$$

Adding $\rho(2S_0+S_1-2S_2)$ to $H/\kappa$ changes $p_0+p_1-2p_2$ by $\rho(2+1+4)=7\rho$, where $p_0+p_1-2p_2$ was zero before. The formulas for $p_0$ and $\eta$ give $A_3=-p_0-\eta$, so in general $A_3+4A_5-\sqrt2A_6=-\eta-7\rho$. Once the first chain has ensured $\eta=0$, the third relation holds exactly when $\rho=0$. If the first chain is violated, a failure of the third relation may come from $\eta$ as well as from $\rho$. The crystal field $\Delta_1L_z^2$ is also a second-rank term: $L_z^2$ is 1 on $X,Y$ and 0 on $Z$, which equals $\frac23-P_{zz}$. The quasi-cubic model therefore keeps a second-rank term in the energies at $\mathbf k=0$ and omits the second-rank terms from the quadratic part of $H$. The averaged fourth-rank part, proportional to $\nu v$, still singles out the $z$ axis there when $\gamma_2\neq\gamma_3$. Symmetry does not require $\beta$, $\eta$ and $\rho$ to vanish once $\Delta_1$ is present. For a given wurtzite crystal the relations are an approximation to be checked against independently determined constants.

## Computed results

```
Allowed constants: k^2 terms, k terms, spin-orbit, crystal field
  C6v: [6, 1, 2, 1]
  C3v: [8, 1, 2, 1]
  Td: [3, 0, 1, 0]
hbar^2/(2 m0) = 3809.98 meV A^2
gamma1, gamma2, gamma3 = 2.5, 0.7, 1.0
Delta1 = 20.0 meV, Delta_so = 15.0 meV
Delta2 = Delta3 = 5.0 meV
A1 = -6.5000 (units hbar^2/2m0)
A2 = -0.5000 (units hbar^2/2m0)
A3 = 6.0000 (units hbar^2/2m0)
A4 = -3.0000 (units hbar^2/2m0)
A5 = -2.7000 (units hbar^2/2m0)
A6 = -3.3941 (units hbar^2/2m0)
A1 - A2 = -6.0000, -A3 = -6.0000, 2 A4 = -6.0000
A3 + 4 A5 = -4.8000, sqrt(2) A6 = -4.8000
Trigonal coefficient of k-^2 in <Z|H|u+> = 0.3000
Trigonal coefficient of kz k- in <u-|H|u+> = 0.8485
Bands at k = 0: edge (meV), u weight a^2, m_z/m0, m_perp/m0
  heavy hole: 25.000, 1.0000, 2.0000, 0.2857
  upper mixed: 17.808, 0.8638, 0.7592, 0.3235
  lower mixed: -2.808, 0.1362, 0.1760, 1.1006
Oblique k: |k| = 0.05 1/A, 45 degrees from c; levels in meV
  azimuth 0 deg, wurtzite form: 15.855, 1.547, -48.839
  azimuth 0 deg, with trigonal terms: 19.446, 1.013, -51.897
  azimuth 60 deg, wurtzite form: 15.855, 1.547, -48.839
  azimuth 60 deg, with trigonal terms: 12.677, 1.959, -46.073
Separate run with A7 = 100.0 meV A:
  splitting / k_perp, mixed bands, formula = 137.199 meV A
  same from diagonalization, upper = 137.201 meV A
  same from diagonalization, lower = 137.200 meV A
  heavy-hole splitting / k_perp = 1.4e-03 meV A
  (taken at k_perp = 1e-04 1/A)
```
